# Mean-field and random-phase Curie temperatures of a simple-cubic classical ferromagnet: a program that tests the result

```python
"""
Result under test: for classical unit spins on the simple-cubic lattice with
H = -J sum_pairs e_i.e_j (nearest neighbours, each pair once),
    k T_MF = J0/3,   k T_RPA = J0/(3 W),   T_MF/T_RPA = W = 1.516...
J0 = 6 J is the summed exchange, gamma_q = (cos qx + cos qy + cos qz)/3, and
W is the Brillouin-zone average of 1/(1 - gamma_q), the Watson integral.
m is the reduced magnetization, L(a) = coth a - 1/a the Langevin function.
Model temperatures are in units of J/k unless a name ends in _K.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.csgraph import connected_components
from scipy.special import i0e

rng = np.random.default_rng(20)


# ---------- Watson integral: Bessel form against direct zone averages ----------
def watson_bessel(gap=0.0):
    """Zone average of 1/(1 - gamma_q + gap); the tail uses t = 1/s^2."""
    def integrand(t):
        return 3 * i0e(t)**3 * np.exp(-3 * gap * t)
    head = quad(integrand, 0, 1, epsabs=1e-12)[0]
    tail = quad(lambda s: integrand(1 / s**2) * 2 / s**3, 0, 1,
                epsabs=1e-11, limit=200)[0]
    return head + tail


def mesh_ratio(size, second=0.0):
    """Average of J0/(J0-Jq) on a mesh shifted off q = 0 (J = 1)."""
    c = np.cos(2 * np.pi * (np.arange(size) + 0.5) / size)
    cx, cy, cz = c[:, None, None], c[None, :, None], c[None, None, :]
    jq = 2 * (cx + cy + cz) + 4 * second * (cx * cy + cy * cz + cz * cx)
    j0 = 6 + 12 * second
    return np.mean(j0 / (j0 - jq))


def extrapolated_ratio(second=0.0):
    """Remove the leading 1/size error of the shifted mesh."""
    return 2 * mesh_ratio(80, second) - mesh_ratio(40, second)


W = watson_bessel()
W_mesh = extrapolated_ratio()
assert abs(W - W_mesh) < 1e-4
assert abs(W - 1.516) < 5e-4


def square_average(size):
    c = np.cos(2 * np.pi * (np.arange(size) + 0.5) / size)
    return np.mean(1 / (1 - (c[:, None] + c[None, :]) / 2))


growth_2d = square_average(512) - square_average(256)
assert abs(growth_2d - 2 / np.pi * np.log(2)) < 1e-3

# ---------- exact correlation identity on two coupled spins in a field ----------
nodes, weights = np.polynomial.legendre.leggauss(16)
phi = 2 * np.pi * np.arange(16) / 16
z1, p1, z2, p2 = np.meshgrid(nodes, phi, nodes, phi, indexing="ij")
x1, y1 = np.sqrt(1 - z1**2) * np.cos(p1), np.sqrt(1 - z1**2) * np.sin(p1)
x2, y2 = np.sqrt(1 - z2**2) * np.cos(p2), np.sqrt(1 - z2**2) * np.sin(p2)
beta, field = 0.9, 0.7
boltz = np.exp(beta * (x1 * x2 + y1 * y2 + z1 * z2 + field * (z1 + z2)))
boltz *= weights[:, None, None, None] * weights[None, None, :, None]
boltz /= boltz.sum()
torque = (z2 + field) * y1 - y2 * z1
m_pair = np.sum(boltz * z1)
same_site = beta * np.sum(boltz * y1 * torque)
other_site = beta * np.sum(boltz * y2 * torque)
assert abs(m_pair - same_site) < 1e-8 and abs(other_site) < 1e-8


# ---------- single-site distribution exp(a z) ----------
def langevin(a):
    return 1 / np.tanh(a) - 1 / a


def site_average(func, a):
    w = weights * np.exp(a * nodes)
    return np.sum(w * func(nodes)) / w.sum()


for a in (0.02, 0.8, 3.0):
    y_squared = site_average(lambda z: (1 - z**2) / 2, a)
    assert abs(y_squared - langevin(a) / a) < 1e-8
    # moment relation for the trial function f(z) = z^2
    left = a * site_average(lambda z: (1 - z**2) / 2 * z**2, a)
    right = site_average(lambda z: z**3 - (1 - z**2) * z, a)
    assert abs(left - right) < 1e-9
slope = site_average(lambda z: z, 1e-4) / 1e-4
t_mf = 6 * slope
t_rpa = 6 * site_average(lambda z: (1 - z**2) / 2, 1e-4) / W_mesh
assert abs(t_mf - 2) < 1e-6 and abs(t_rpa - 2 / W) < 1e-4


def magnetization(temperature, watson):
    """Solve L(a)/a = k T watson/J0; watson = 1 is mean field."""
    target = temperature * watson / 6
    if target >= 1 / 3:
        return 0.0
    return langevin(brentq(lambda a: langevin(a) / a - target, 1e-3, 1e5))


# ---------- cluster Monte Carlo for the unapproximated classical model ----------
def cluster_run(size, temperatures, replicas, sweeps, discard):
    """Reflection clusters; returns m^2 as [sweep, temperature, replica]."""
    temps = np.repeat(temperatures, replicas)
    count = len(temps)
    inverse_t = (1 / temps)[:, None, None, None]
    shape = (count, size, size, size)
    spins = np.zeros((3,) + shape)
    spins[2] = 1.0
    site = np.arange(count * size**3).reshape(shape)
    partner = [np.roll(site, -1, axis) for axis in (1, 2, 3)]
    record = []
    for sweep in range(sweeps):
        normal = rng.normal(size=(3, count, 1, 1, 1))
        normal /= np.sqrt((normal**2).sum(0))
        proj = (spins * normal).sum(0)
        rows, cols = [], []
        for axis in (1, 2, 3):
            product = proj * np.roll(proj, -1, axis)
            bond = rng.random(shape) > np.exp(-2 * inverse_t * product)
            rows.append(site[bond])
            cols.append(partner[axis - 1][bond])
        rows, cols = np.concatenate(rows), np.concatenate(cols)
        graph = coo_matrix((np.ones(len(rows)), (rows, cols)),
                           shape=(site.size, site.size))
        clusters, label = connected_components(graph, directed=False)
        flip = (rng.random(clusters) < 0.5)[label].reshape(shape)
        spins -= 2 * (flip * proj) * normal
        if sweep >= discard:
            record.append((spins.mean(axis=(2, 3, 4))**2).sum(0))
    return np.array(record).reshape(-1, len(temperatures), replicas)


# low temperature: fluctuation loss of m on a finite lattice without q = 0
t_low = 0.2
m_low = np.sqrt(cluster_run(6, np.array([t_low]), 24, 1500, 300)).mean()
c6 = np.cos(2 * np.pi * np.arange(6) / 6)
gap6 = 1 - (c6[:, None, None] + c6[None, :, None] + c6[None, None, :]) / 3
W6 = np.sum(1 / gap6.ravel()[1:]) / 6**3
loss_mc = 1 - m_low
loss_rpa = 1 - magnetization(t_low, W6)
loss_mf = 1 - magnetization(t_low, 1.0)
# 6 % covers sampling noise and terms of higher order in temperature
assert abs(loss_mc / loss_rpa - 1) < 0.06
assert loss_mc / loss_mf > 1.15

# transition: crossing of the Binder cumulants of two lattice sizes
t_grid = np.array([1.36, 1.41, 1.46, 1.51])
replicas = 6
small = cluster_run(6, t_grid, replicas, 2500, 100)
large = cluster_run(12, t_grid, replicas, 650, 80)


def binder(m2):
    return 1 - (m2**2).mean((0, 2)) / (3 * m2.mean((0, 2))**2)


def crossing(keep):
    """Root with falling slope of a parabola through the difference."""
    diff = binder(large[:, :, keep]) - binder(small[:, :, keep])
    a, b, c = np.polyfit(t_grid - 1.435, diff, 2)
    return 1.435 + (-b - np.sqrt(b * b - 4 * a * c)) / (2 * a)


everyone = np.arange(replicas)
t_mc = crossing(everyone)
jack = np.array([crossing(np.delete(everyone, g)) for g in everyone])
t_mc_error = np.sqrt((replicas - 1) * np.mean((jack - jack.mean())**2))
assert t_mc_error < 0.03
assert t_rpa + 3 * t_mc_error < t_mc < t_mf - 3 * t_mc_error


# ---------- quantum spin length in the random-phase theory ----------
def quantum_rpa_temperature(spin, size=24):
    """Onset of order for H = -(J/S^2) sum_pairs S_i.S_j, with J = 1."""
    c = np.cos(2 * np.pi * (np.arange(size) + 0.5) / size)
    mode = 1 - (c[:, None, None] + c[None, :, None] + c[None, None, :]) / 3
    levels = np.arange(-spin, spin + 0.5)
    sigma = 1e-3 * spin

    def residual(temperature):
        energy = sigma * 6 / spin**2 * mode
        occupation = np.mean(1 / np.expm1(energy / temperature))
        w = np.exp(np.log1p(1 / occupation) * levels)
        return np.sum(w * levels) / w.sum() - sigma
    return brentq(residual, 0.3, 10)


for spin in (0.5, 1.5, 2.0):
    expected = 2 * (1 + 1 / spin) / mesh_ratio(24)
    assert abs(quantum_rpa_temperature(spin) / expected - 1) < 2e-3

# ---------- worked example: rough values for La0.7Sr0.3MnO3 ----------
J_meV, lattice_nm, mean_spin, use_K = 20.0, 0.39, 1.85, 300.0
k_meV = const.k / const.e * 1e3
to_K = J_meV / k_meV
t_use = use_K / to_K
m_use_mf = magnetization(t_use, 1.0)
m_use_rpa = magnetization(t_use, W)
quantum_factor = 1 + 1 / mean_spin

# double exchange bond -t cos(theta/2): first Legendre part against stiffness
def bond_gain(c):
    return np.sqrt((1 + c) / 2)


legendre_part = 1.5 * quad(lambda c: c * bond_gain(c), -1, 1)[0]
step = 1e-5
small_angle = (bond_gain(1.0) - bond_gain(1 - step)) / step
double_exchange_factor = legendre_part / small_angle
assert abs(double_exchange_factor - 1.6) < 1e-4

second = 0.1
ratio_second = extrapolated_ratio(second)
t_mf_second = (6 + 12 * second) / 3
t_rpa_second = t_mf_second / ratio_second
assert 1 < ratio_second < W

anisotropy_J_m3 = 1e4
site_energy_meV = anisotropy_J_m3 * (lattice_nm * 1e-9)**3 / const.e * 1e3
relative_gap = 2 * site_energy_meV / (6 * J_meV)
W_gap = watson_bessel(relative_gap)
sqrt_law = 6 * np.sqrt(6 * relative_gap) / (4 * np.pi)
assert abs((W - W_gap) / sqrt_law - 1) < 0.05

print(f"Watson integral W, Bessel form: {W:.6f}")
print(f"Watson integral W, mesh sums extrapolated: {W_mesh:.6f}")
print(f"shifted mesh average, 40 points per axis: {mesh_ratio(40):.5f}")
print(f"shifted mesh average, 80 points per axis: {mesh_ratio(80):.5f}")
print(f"square lattice, growth per mesh doubling: {growth_2d:.4f}")
print(f"(2/pi) ln 2: {2 / np.pi * np.log(2):.4f}")
print(f"two-spin identity, m: {m_pair:.6f}, same site: {same_site:.6f}")
print(f"two-spin identity, other site: {abs(other_site):.1e}")
print(f"k T_MF / J: {t_mf:.4f}")
print(f"k T_RPA / J: {2 / W:.4f}")
print(f"k T_C / J, Monte Carlo L=6,12: {t_mc:.3f}")
print(f"  its statistical error: {t_mc_error:.3f}")
print(f"T_MF / T_MC: {t_mf / t_mc:.3f}")
print(f"T_RPA / T_MC: {2 / W / t_mc:.3f}")
print(f"low-temperature test at k T / J: {t_low:.2f}, L = 6")
print(f"  zone average without q=0, L=6: {W6:.4f}")
print(f"  1-m Monte Carlo: {loss_mc:.4f}")
print(f"  1-m RPA: {loss_rpa:.4f}")
print(f"  1-m mean field: {loss_mf:.4f}")
print(f"example J: {J_meV:.1f} meV")
print(f"example J0: {6 * J_meV:.1f} meV")
print(f"example lattice constant: {lattice_nm:.2f} nm")
print(f"example mean spin: {mean_spin:.2f}")
print(f"Boltzmann constant: {k_meV:.6f} meV/K")
print(f"J/k: {to_K:.1f} K")
print(f"T_MF: {t_mf * to_K:.1f} K")
print(f"T_RPA: {2 / W * to_K:.1f} K")
print(f"T_MF - T_RPA: {(t_mf - 2 / W) * to_K:.1f} K")
print(f"T_C Monte Carlo: {t_mc * to_K:.0f} K")
print(f"  its statistical error: {t_mc_error * to_K:.0f} K")
print(f"temperature of use: {use_K:.0f} K")
print(f"m at use temperature, mean field: {m_use_mf:.3f}")
print(f"m at use temperature, RPA: {m_use_rpa:.3f}")
print(f"quantum spin-length factor 1+1/S: {quantum_factor:.3f}")
print(f"T_RPA with quantum spin length: {2 / W * quantum_factor * to_K:.0f} K")
print(f"double exchange, Legendre coupling / t: {legendre_part:.4f}")
print(f"double exchange, small-angle coupling / t: {small_angle:.4f}")
print(f"double exchange, ratio of couplings: {double_exchange_factor:.3f}")
print(f"second-neighbour coupling / J: {second:.2f}")
print(f"  T_MF/T_RPA: {ratio_second:.4f}")
print(f"  T_MF: {t_mf_second * to_K:.1f} K")
print(f"  T_RPA: {t_rpa_second * to_K:.1f} K")
print(f"anisotropy energy density: {anisotropy_J_m3:.0f} J/m3")
print(f"  per site: {site_energy_meV * 1e3:.2f} micro-eV")
print(f"  gap / J0: {relative_gap:.2e}")
print(f"  W with gap: {W_gap:.4f}")
print(f"  rise of T_RPA: {(2 / W_gap - 2 / W) * to_K:.1f} K")
print("every check passed")
```

It prints:

```
Watson integral W, Bessel form: 1.516386
Watson integral W, mesh sums extrapolated: 1.516394
shifted mesh average, 40 points per axis: 1.49551
shifted mesh average, 80 points per axis: 1.50595
square lattice, growth per mesh doubling: 0.4413
(2/pi) ln 2: 0.4413
two-spin identity, m: 0.257217, same site: 0.257217
two-spin identity, other site: 8.7e-17
k T_MF / J: 2.0000
k T_RPA / J: 1.3189
k T_C / J, Monte Carlo L=6,12: 1.440
  its statistical error: 0.009
T_MF / T_MC: 1.388
T_RPA / T_MC: 0.916
low-temperature test at k T / J: 0.20, L = 6
  zone average without q=0, L=6: 1.2922
  1-m Monte Carlo: 0.0448
  1-m RPA: 0.0451
  1-m mean field: 0.0345
example J: 20.0 meV
example J0: 120.0 meV
example lattice constant: 0.39 nm
example mean spin: 1.85
Boltzmann constant: 0.086173 meV/K
J/k: 232.1 K
T_MF: 464.2 K
T_RPA: 306.1 K
T_MF - T_RPA: 158.1 K
T_C Monte Carlo: 334 K
  its statistical error: 2 K
temperature of use: 300 K
m at use temperature, mean field: 0.692
m at use temperature, RPA: 0.181
quantum spin-length factor 1+1/S: 1.541
T_RPA with quantum spin length: 472 K
double exchange, Legendre coupling / t: 0.4000
double exchange, small-angle coupling / t: 0.2500
double exchange, ratio of couplings: 1.600
second-neighbour coupling / J: 0.10
  T_MF/T_RPA: 1.4073
  T_MF: 557.0 K
  T_RPA: 395.8 K
anisotropy energy density: 10000 J/m3
  per site: 3.70 micro-eV
  gap / J0: 6.17e-05
  W with gap: 1.5072
  rise of T_RPA: 1.9 K
every check passed
```
